**Critical temperature of the square lattice gas: mean field against the exact value**

The program compares the mean-field result $kT_c=\epsilon$ with the exact $kT_c=\epsilon/[2\ln(1+\sqrt2)]=0.5673\,\epsilon$, where $\epsilon$ is the nearest-neighbour attraction, $k$ Boltzmann's constant and $T_c$ the temperature below which dense and dilute phases coexist. It asserts the Ising mapping and the mean-field energy by enumerating a 4×4 lattice. It asserts the free-fermion eigenvalues against diagonalized lattice-gas transfer matrices, for isotropic and anisotropic bonds. Strips 7 and 8 sites wide give $kT_c=0.5684\,\epsilon$ without use of the exact solution, within the asserted 0.5%. For $\epsilon=0.12$ eV the output shows 1393 K (to the nearest kelvin) in mean field and 790 K exactly, an overestimate of 76%. Monte Carlo runs started full and empty reach nearly the same coverage at 850 K and stay apart at 700 K, as asserted. The output also lists the shifts of $T_c$ from anisotropy, second neighbours, three-body attraction, vibrations and an error in $\epsilon$, and the temperature at which the correlation length equals a terrace width.

## Numerical verification

```python
# Result under test: a square lattice gas with nearest-neighbour attraction eps,
#   H = -eps sum n_i n_j - mu sum n_i,  n = 0 or 1,
# condenses at kTc = eps in mean field, but at kTc = eps/(2 ln(1+sqrt 2)) exactly.
# Symbols: t = kT/eps, K = eps/(4kT) (Ising coupling), tanh(Kdual) = exp(-2K),
# theta = coverage, m = 2 theta - 1, L = strip width or lattice side in sites.
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.optimize import brentq
from scipy.special import logsumexp

kB = k_joule / e_charge            # eV/K
rng = np.random.default_rng(12345)


def dual(K):
    return -0.5 * np.log(np.tanh(K))


# ---------- lattice gas to Ising mapping, by enumeration of a 4x4 torus ----------
configs = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)


def bond_sum(a):
    return (a * np.roll(a, 1, 1) + a * np.roll(a, 1, 2)).sum((1, 2))


def diagonal_sum(a):
    return (a * np.roll(a, (1, 1), (1, 2))
            + a * np.roll(a, (1, -1), (1, 2))).sum((1, 2))


spins = 2 * configs - 1
number = configs.sum((1, 2))
pairs = bond_sum(configs)
for beta, mu in ((0.7, -1.3), (1.9, -2.4)):
    log_gas = logsumexp(beta * (pairs + mu * number))
    log_ising = logsumexp(beta * (bond_sum(spins) / 4
                                  + (1 + mu / 2) * spins.sum((1, 2))))
    assert abs(log_gas - log_ising - beta * 16 * (1 + mu) / 2) < 1e-9

# ---------- mean field: product distribution ----------
for theta in (0.3, 0.6):
    weight = theta**number * (1 - theta)**(16 - number)
    assert abs(-(weight * pairs).sum() / 16 + 2 * theta**2) < 1e-10


def free_energy(theta, t):
    return (-2 * theta**2 + t * (theta * np.log(theta)
            + (1 - theta) * np.log(1 - theta)))


def grand_potential(theta, t):     # at mu = -2 eps
    return free_energy(theta, t) + 2 * theta


step = 1e-3
t_mf = brentq(lambda t: grand_potential(0.5 - step, t)
              - grand_potential(0.5, t), 0.5, 1.5)
assert abs(t_mf - 1) < 1e-4        # finite step shifts the root by order step^2
t_spin = brentq(lambda t: free_energy(0.3 + step, t) + free_energy(0.3 - step, t)
                - 2 * free_energy(0.3, t), 0.3, 1.5)
assert abs(t_spin - 4 * 0.3 * 0.7) < 1e-4
t_mf = 1.0                         # the derived value, confirmed just above


def mean_field_dilute(t):
    m = brentq(lambda x: np.tanh(x / t) - x, 1e-3, 1.0)
    grid = np.linspace(1e-4, 0.5, 50001)
    best = grid[np.argmin(grand_potential(grid, t))]
    assert abs(best - (1 - m) / 2) < 1e-4
    return (1 - m) / 2


# ---------- exact solution: free-fermion eigenvalues against diagonalization ----------
def gas_strip_logs(L, bx, by, b2=0.0):
    """Two largest log eigenvalues from lattice-gas weights; b = energy/kT."""
    occ = ((np.arange(2**L)[:, None] >> np.arange(L)) & 1).astype(float)
    right = np.roll(occ, 1, 1)
    row = bx * (occ * right).sum(1) - (bx + by + 2 * b2) * occ.sum(1)
    between = by * occ @ occ.T + b2 * (occ @ right.T + right @ occ.T)
    matrix = np.exp(0.5 * (row[:, None] + row[None, :]) + between)
    top = np.linalg.eigvalsh(matrix)[-2:]
    return np.log(top[1]), np.log(top[0])


def fermion_logs(L, Kx, Ky):
    """Two largest log eigenvalues of the Ising strip from free fermions."""
    D = dual(Ky)

    def mode(q):
        return 2 * np.arcsinh(np.sqrt(np.sinh(Kx - D)**2 + np.sinh(2 * Kx)
                              * np.sinh(2 * D) * np.sin(q / 2)**2))
    base = 0.5 * L * np.log(2 * np.sinh(2 * Ky))
    half_odd = 2 * np.pi * (np.arange(L) + 0.5) / L
    integer = 2 * np.pi * np.arange(1, L) / L
    return (base + 0.5 * mode(half_odd).sum(),
            base + 0.5 * mode(integer).sum() + Kx - D)


for bx, by in ((1.2, 1.2), (1.763, 1.763), (2.2, 2.2), (0.9, 2.1), (2.5, 1.4)):
    direct = np.array(gas_strip_logs(8, bx, by)) + 8 * (bx + by) / 4
    assert np.allclose(direct, fermion_logs(8, bx / 4, by / 4), atol=1e-8)

K_c = brentq(lambda K: K - dual(K), 0.1, 1.0)
t_exact = 1 / (4 * K_c)
assert abs(t_exact - 1 / (2 * np.log(1 + np.sqrt(2)))) < 1e-10

# below Tc the two leading eigenvalues merge exponentially with strip width
K_low = K_c / 0.9
split = {}
for L in (40, 60):
    first, second = fermion_logs(L, K_low, K_low)
    split[L] = (first - second) * np.sqrt(L)
merge_rate = np.log(split[40] / split[60]) / 20
assert abs(merge_rate / (2 * (K_low - dual(K_low))) - 1) < 0.02  # 1/L corrections

# neighbour correlation at Tc, from the derivative of a diagonalized strip
dK = 1e-4
high, low = [gas_strip_logs(8, 4 * K, 4 * K)[0] + 16 * K
             for K in (K_c + dK, K_c - dK)]
corr_c = (high - low) / (2 * dK) / 16
assert abs(corr_c - 1 / np.sqrt(2)) < 1e-5


# ---------- critical temperature from finite strips, no exact solution used ----------
def strip_tc(L, ex=1.0, ey=1.0, e2=0.0):
    def mismatch(t):
        scaled = []
        for width in (L, L - 1):
            a, b = gas_strip_logs(width, ex / t, ey / t, e2 / t)
            scaled.append(width * (a - b))
        return scaled[0] - scaled[1]
    return brentq(mismatch, 0.45, 0.95, xtol=1e-7)


t_strip6, t_strip8 = strip_tc(6), strip_tc(8)
assert abs(t_strip8 / t_exact - 1) < 0.005       # finite strip width
assert abs(t_strip8 - t_exact) < abs(t_strip6 - t_exact)

# ---------- worked example ----------
eps, spacing, T_use, T_cold = 0.12, 0.4, 850.0, 700.0
to_kelvin = eps / kB
T_mf, T_exact = t_mf * to_kelvin, t_exact * to_kelvin
t_use, t_cold = T_use / to_kelvin, T_cold / to_kelvin
assert T_cold < T_exact < T_use < T_mf
K_use = 1 / (4 * t_use)
xi = 1 / (2 * (dual(K_use) - K_use))
first, second = fermion_logs(400, K_use, K_use)
assert abs((first - second) * xi - 1) < 1e-6
high, low = [fermion_logs(400, K, K)[0] for K in (K_use + dK, K_use - dK)]
alike_use = 0.5 * (1 + (high - low) / (2 * dK) / 800)
theta_mf_use = mean_field_dilute(t_use)
theta_mf_cold = mean_field_dilute(t_cold)


def simulate(t, burn, sweeps, L=64):
    """Heat-bath Monte Carlo at mu = -2 eps; replica 0 starts full, 1 empty."""
    n = np.zeros((2, L, L), dtype=np.int8)
    n[0] = 1
    parity = np.add.outer(np.arange(L), np.arange(L)) % 2
    table = 1 / (1 + np.exp(-(np.arange(5) - 2) / t))
    coverage, alike = [], []
    for sweep in range(burn + sweeps):
        for colour in (0, 1):
            near = (np.roll(n, 1, 1) + np.roll(n, -1, 1)
                    + np.roll(n, 1, 2) + np.roll(n, -1, 2))
            new = (rng.random(n.shape) < table[near]).astype(np.int8)
            n = np.where(parity == colour, new, n)
        if sweep >= burn and sweep % 5 == 0:
            coverage.append(n.mean((1, 2)))
            alike.append(0.5 * ((n == np.roll(n, 1, 1)).mean()
                                + (n == np.roll(n, 1, 2)).mean()))
    return np.array(coverage), np.mean(alike)


cover_use, alike_mc = simulate(t_use, 2000, 10000)
cover_cold, _ = simulate(t_cold, 1000, 2000)
mean_use, mean_cold = cover_use.mean(0), cover_cold.mean(0)
rms_use = np.sqrt(((cover_use - 0.5)**2).mean())
assert np.all(abs(mean_use - 0.5) < 0.07)        # about five standard errors
assert abs(alike_mc - alike_use) < 0.01          # sampling error
assert mean_cold[0] > 0.9 and mean_cold[1] < 0.1
assert abs(mean_cold.sum() - 1) < 0.02           # particle-hole symmetry

# ---------- effects left out of the model ----------
weak, strong = 2 / 3, 4 / 3
t_aniso = brentq(lambda t: np.sinh(weak / (2 * t)) * np.sinh(strong / (2 * t)) - 1,
                 0.3, 1.0)
assert abs(strip_tc(8, weak, strong) / t_aniso - 1) < 0.01   # finite strip width

second_neighbour = 0.1
ratio_nnn6 = strip_tc(6, e2=second_neighbour) / t_strip6
ratio_nnn8 = strip_tc(8, e2=second_neighbour) / t_strip8
assert abs(ratio_nnn8 - ratio_nnn6) < 0.01

# spin-even part of the bent three-body sum, checked on every 4x4 configuration


def bent_trios(a):
    return (a * (np.roll(a, 1, 1) + np.roll(a, -1, 1))
            * (np.roll(a, 1, 2) + np.roll(a, -1, 2))).sum((1, 2))


even_part = 0.5 * (bent_trios(configs) + bent_trios(1 - configs))
assert np.allclose(even_part, 8 + bond_sum(spins) / 2 + diagonal_sum(spins) / 4)
trio = 0.05
ratio_trio6 = strip_tc(6, 1 + 2 * trio, 1 + 2 * trio, trio) / t_strip6
ratio_trio8 = strip_tc(8, 1 + 2 * trio, 1 + 2 * trio, trio) / t_strip8
assert abs(ratio_trio8 - ratio_trio6) < 0.01

terrace = 50
K_terrace = brentq(lambda K: 2 * (dual(K) - K) - 1 / terrace, 0.2, K_c)
T_terrace = to_kelvin / (4 * K_terrace)
stiffening = 1.10
T_vib = to_kelvin / (4 * K_c + np.log(stiffening))
bond_weight = np.exp(eps / (kB * T_vib)) / stiffening
assert abs(np.log(bond_weight) / 4 - K_c) < 1e-10
eps_error = 0.02

# ---------- output ----------
print(f"Mean-field kTc/eps: {t_mf:.4f}")
print(f"Exact kTc/eps: {t_exact:.6f}")
print(f"Critical Ising coupling K: {K_c:.6f}")
print(f"Ratio mean-field/exact Tc: {t_mf / t_exact:.4f}")
print(f"Mean-field overestimate: {100 * (t_mf / t_exact - 1):.1f} %")
print(f"Exact Tc below mean field by: {100 * (1 - t_exact / t_mf):.1f} %")
print(f"Strip estimate kTc/eps, widths 5 and 6: {t_strip6:.5f}")
print(f"Strip estimate kTc/eps, widths 7 and 8: {t_strip8:.5f}")
print(f"Neighbour spin correlation at exact Tc: {corr_c:.4f}")
print(f"Occupied-neighbour probability at Tc: {(1 + corr_c) / 2:.4f}")
print(f"Merging rate at 0.9 Tc, from strips: {merge_rate:.4f} per site")
print(f"Merging rate, formula: {2 * (K_low - dual(K_low)):.4f} per site")
print(f"Example attraction eps: {eps:.3f} eV")
print(f"Example site spacing: {spacing:.2f} nm")
print(f"eps/k: {to_kelvin:.1f} K")
print(f"Mean-field Tc: {T_mf:.1f} K")
print(f"Exact Tc: {T_exact:.1f} K")
print(f"Overestimate of Tc: {T_mf - T_exact:.1f} K")
print(f"Coexistence chemical potential: {-2 * eps:.3f} eV")
print(f"Temperature of use: {T_use:.0f} K")
print(f"kT/eps at use: {t_use:.4f}")
print(f"Coupling K at use: {K_use:.4f}")
print(f"Dual coupling at use: {dual(K_use):.4f}")
print(f"T/Tc exact at use: {T_use / T_exact:.4f}")
print(f"Mean-field dilute coverage at use: {theta_mf_use:.4f}")
print(f"Mean-field dense coverage at use: {1 - theta_mf_use:.4f}")
print(f"Correlation length at use: {xi:.2f} sites")
print(f"Correlation length at use: {xi * spacing:.2f} nm")
print(f"Like-neighbour fraction at use, exact: {alike_use:.4f}")
print(f"Like-neighbour fraction at use, MC: {alike_mc:.4f}")
print(f"MC coverage at use, full start: {mean_use[0]:.3f}")
print(f"MC coverage at use, empty start: {mean_use[1]:.3f}")
print(f"MC rms coverage deviation, 64x64: {rms_use:.3f}")
print(f"Cold comparison temperature: {T_cold:.0f} K")
print(f"MC coverage when cold, full start: {mean_cold[0]:.4f}")
print(f"MC coverage when cold, empty start: {mean_cold[1]:.4f}")
print(f"Mean-field dilute coverage when cold: {theta_mf_cold:.4f}")
print(f"Tc with 2:1 bond anisotropy: {t_aniso * to_kelvin:.1f} K")
print(f"Shift from anisotropy: {100 * (t_aniso / t_exact - 1):.1f} %")
print(f"Second-neighbour attraction: {second_neighbour * eps:.4f} eV")
print(f"Its Tc shift: {100 * (ratio_nnn8 - 1):.1f} %")
print(f"Its Tc: {ratio_nnn8 * T_exact:.0f} K")
print(f"Strip-size change: {100 * (ratio_nnn8 - ratio_nnn6):.2f} % points")
print(f"Bent three-body attraction: {trio * eps:.4f} eV")
print(f"Its first-order-model Tc shift: {100 * (ratio_trio8 - 1):.1f} %")
print(f"Its Tc: {ratio_trio8 * T_exact:.0f} K")
print(f"Strip-size change: {100 * (ratio_trio8 - ratio_trio6):.2f} % points")
print(f"Terrace width: {terrace} sites = {terrace * spacing:.0f} nm")
print(f"Correlation length equals terrace at: {T_terrace:.1f} K")
print(f"Mode stiffening per bond: {100 * (stiffening - 1):.0f} %")
print(f"Tc with stiffening: {T_vib:.1f} K")
print(f"Shift from stiffening: {100 * (T_vib / T_exact - 1):.1f} %")
print(f"Assumed error in eps: {eps_error:.3f} eV")
print(f"Resulting error in exact Tc: {t_exact * eps_error / kB:.1f} K")
print("all tests passed")
```

Printed output:

```
Mean-field kTc/eps: 1.0000
Exact kTc/eps: 0.567296
Critical Ising coupling K: 0.440687
Ratio mean-field/exact Tc: 1.7627
Mean-field overestimate: 76.3 %
Exact Tc below mean field by: 43.3 %
Strip estimate kTc/eps, widths 5 and 6: 0.57044
Strip estimate kTc/eps, widths 7 and 8: 0.56840
Neighbour spin correlation at exact Tc: 0.7071
Occupied-neighbour probability at Tc: 0.8536
Merging rate at 0.9 Tc, from strips: 0.1903 per site
Merging rate, formula: 0.1895 per site
Example attraction eps: 0.120 eV
Example site spacing: 0.40 nm
eps/k: 1392.5 K
Mean-field Tc: 1392.5 K
Exact Tc: 790.0 K
Overestimate of Tc: 602.6 K
Coexistence chemical potential: -0.240 eV
Temperature of use: 850 K
kT/eps at use: 0.6104
Coupling K at use: 0.4096
Dual coupling at use: 0.4732
T/Tc exact at use: 1.0760
Mean-field dilute coverage at use: 0.0497
Mean-field dense coverage at use: 0.9503
Correlation length at use: 7.85 sites
Correlation length at use: 3.14 nm
Like-neighbour fraction at use, exact: 0.7900
Like-neighbour fraction at use, MC: 0.7897
MC coverage at use, full start: 0.502
MC coverage at use, empty start: 0.509
MC rms coverage deviation, 64x64: 0.081
Cold comparison temperature: 700 K
MC coverage when cold, full start: 0.9538
MC coverage when cold, empty start: 0.0469
Mean-field dilute coverage when cold: 0.0218
Tc with 2:1 bond anisotropy: 761.7 K
Shift from anisotropy: -3.6 %
Second-neighbour attraction: 0.0120 eV
Its Tc shift: 13.9 %
Its Tc: 900 K
Strip-size change: 0.20 % points
Bent three-body attraction: 0.0060 eV
Its first-order-model Tc shift: 17.0 %
Its Tc: 924 K
Strip-size change: 0.11 % points
Terrace width: 50 sites = 20 nm
Correlation length equals terrace at: 799.0 K
Mode stiffening per bond: 10 %
Tc with stiffening: 749.5 K
Shift from stiffening: -5.1 %
Assumed error in eps: 0.020 eV
Resulting error in exact Tc: 131.7 K
all tests passed
```
